# Photon escape from a thick Doppler-broadened slab and its logarithms: a numerical check

```python
"""Photon escape from a thick slab with a Doppler-broadened line.

Result under test: a photon born at midplane escapes in one flight with
    P_mid -> 1 / (sqrt(pi) * tau0 * sqrt(ln(tau0/2))),
whereas emission spread uniformly over the slab escapes with
    P_mean -> sqrt(ln(tau0)) / (sqrt(pi) * tau0).
Symbols: tau0 = line-centre optical depth across the slab; t = depth to one
face; x = detuning / Doppler width, profile exp(-x^2)/sqrt(pi);
p(t) = escape through one face; a = Voigt parameter (Lorentz half width at
half maximum / Doppler width); the Doppler width is the 1/e half width.
With a > 0 the depth t still denotes the Doppler-limit centre depth.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expn, erf, wofz

SQPI = np.sqrt(np.pi)
GAMMA = np.euler_gamma
SHIFT = GAMMA + 0.5
VARIANCE = np.pi**2 / 6 + 0.25

# Even integrands: trapezoid rule on the half line, doubled.
DX = 0.01
X = np.arange(0, 1401) * DX
WX = np.full(X.size, 2 * DX)
WX[0] = DX
GAUSS = np.exp(-X**2)


def one_face(t):
    """Escape through one face, by quadrature over frequency."""
    depth = np.atleast_1d(t)[:, None] * GAUSS
    return 0.5 * (expn(2, depth) * GAUSS / SQPI) @ WX


def midplane(tau0):
    return 2 * one_face(tau0 / 2)[0]


def leading(tau0):
    return 1 / (SQPI * tau0 * np.sqrt(np.log(tau0 / 2)))


def refined(tau0):
    return 1 / (SQPI * tau0 * np.sqrt(np.log(tau0 / 2) + SHIFT))


def mean_law(tau0):
    return np.sqrt(np.log(tau0) + SHIFT) / (SQPI * tau0)


NODES, WEIGHTS = np.polynomial.legendre.leggauss(300)


def source_average(tau0, source):
    """Escape averaged over a symmetric source(u), u = fractional depth."""
    low = np.log(1e-10 / tau0)
    log_u = 0.5 * low * (1 - NODES)
    u = np.exp(log_u)
    return 2 * np.sum(-0.5 * low * WEIGHTS * u * source(u)
                      * one_face(tau0 * u))


def uniform(u):
    return np.ones_like(u)


def parabolic(u):
    return 6 * u * (1 - u)


DU = 0.002
U = np.arange(0, 9001) * DU
XV = np.sinh(U)
WV = 2 * DU * np.cosh(U)
WV[0] *= 0.5


def voigt_one_face(t, a):
    shape = wofz(XV + 1j * a).real
    return 0.5 * np.sum(WV * shape / SQPI * expn(2, t * shape))


def voigt_ratio(tau0, a):
    return 2 * voigt_one_face(tau0 / 2, a) / midplane(tau0)


def midplane_flow(tau0, q):
    """Midplane escape; outward flow rises linearly to q*v at each face."""
    mu = 0.5 * (NODES + 1)[:, None]
    x = np.arange(-1000, 1001) * DX
    path = SQPI / (2 * mu * q) * (erf(x) - erf(x - mu * q))
    depth = 0.5 * tau0 / mu * np.maximum(path, 0)
    integrand = np.exp(-x**2 - depth) / SQPI
    return np.sum(0.5 * WEIGHTS * (integrand.sum(axis=1) * DX))


def sphere_centre(t):
    return np.sum(WX * GAUSS / SQPI * np.exp(-t * GAUSS))


# --- Moments of the weight 2*E2(s), by quadrature in ln s ---
def log_moment(k):
    return quad(lambda y: 2 * np.exp(y) * expn(2, np.exp(y)) * y**k,
                -45, 5, limit=300)[0]


m0, m1, m2 = (log_moment(k) for k in range(3))
assert abs(m0 - 1) < 1e-7
assert abs(m1 + SHIFT) < 1e-7
assert abs(m2 - m1**2 - VARIANCE) < 1e-6

# --- Asymptotic law, next correction and power of the logarithm ---
depths = np.array([1e20, 1e40])
values = one_face(depths)
lam = np.log(depths) + SHIFT
scaled = values * 4 * SQPI * depths * np.sqrt(lam)
correction = (scaled[1] - 1) * lam[1]**2
assert abs(correction - 3 * VARIANCE / 8) < 0.02
power_mid = np.diff(np.log(values * depths))[0] / np.diff(np.log(lam))[0]
assert abs(power_mid + 0.5) < 0.005

# --- Uniform source: depth average against reduced form and law ---
for tau_test in (30.0, 1e8):
    reduced = np.sum(WX * (0.5 - expn(3, tau_test * GAUSS)))
    # At large x the integrand falls as tau_test * exp(-x^2): negligible at 14.
    reduced /= SQPI * tau_test
    direct = source_average(tau_test, uniform)
    assert abs(direct / reduced - 1) < 1e-5
assert abs(direct / mean_law(1e8) - 1) < 2e-3
mean_values = np.array([source_average(s, uniform) for s in (1e8, 1e16)])
mean_lam = np.log([1e8, 1e16]) + SHIFT
power_mean = (np.diff(np.log(mean_values * np.array([1e8, 1e16])))[0]
              / np.diff(np.log(mean_lam))[0])
assert abs(power_mean - 0.5) < 0.01

# --- Source that vanishes at the faces ---
parabola = source_average(1e12, parabolic)
parabola_law = 1.5 / (SQPI * 1e12 * np.sqrt(np.log(1e12) + GAMMA - 1))
assert abs(parabola / parabola_law - 1) < 3e-3

# --- Sphere centre and Lorentz-wing laws ---
sphere_law = 1 / (SQPI * 1e20 * np.sqrt(np.log(1e20) + GAMMA))
assert abs(sphere_centre(1e20) / sphere_law - 1) < 2e-3
wing = voigt_one_face(1e8, 0.01)
wing_law = np.sqrt(0.01 / 1e8) / (3 * np.pi**0.25)
assert abs(wing / wing_law - 1) < 0.01
assert abs(voigt_one_face(50.0, 1e-9) / one_face(50.0)[0] - 1) < 1e-4

# --- Worked example: rough values for a cooling Sn+ cloud ---
mass = 118.71 * const.atomic_mass
wavelength_nm, temp_ev, length_mm = 180.0, 2.0, 15.0
density_cm3, rate_a, decay = 4e13, 5e8, 1e9
electron_cm3, stark_nm_at_1e17 = 1e14, 0.01
flow_speed = 500.0
weight_ratio = 1.0


def thermal_speed(t_ev):
    return np.sqrt(2 * t_ev * const.e / mass)


wavelength = wavelength_nm * 1e-9
speed = thermal_speed(temp_ev)
width_hz = speed / wavelength
width_nm = wavelength_nm * speed / const.c
sigma0 = wavelength**2 * rate_a * weight_ratio / (8 * np.pi**1.5 * width_hz)
tau0 = sigma0 * density_cm3 * 1e6 * length_mm * 1e-3

# Blackbody balance: net absorption per lower atom = spontaneous decay.
nu0 = const.c / wavelength
nu = nu0 + np.arange(-800, 801) * DX * width_hz
y = const.h * nu / (temp_ev * const.e)
photon_flux = 8 * np.pi * nu**2 / const.c**2 / np.expm1(y)
sigma = sigma0 * np.exp(-((nu - nu0) / width_hz)**2)
absorbed = np.sum(sigma * photon_flux * -np.expm1(-y)) * DX * width_hz
boltzmann = np.exp(-const.h * nu0 / (temp_ev * const.e))
assert abs(absorbed / (rate_a * weight_ratio * boltzmann) - 1) < 1e-4

exact_mid = midplane(tau0)
exact_mean = source_average(tau0, uniform)
assert abs(refined(tau0) / exact_mid - 1) < 0.1  # finite-depth correction

# Monte Carlo: thermal atom velocity, random direction, random free path.
rng = np.random.default_rng(7)
count = 2_000_000
velocity = rng.normal(0, np.sqrt(0.5), (count, 3))
direction = rng.normal(size=(count, 3))
direction /= np.linalg.norm(direction, axis=1)[:, None]
detuning = np.sum(velocity * direction, axis=1)
barrier = 0.5 * tau0 * np.exp(-detuning**2) / np.abs(direction[:, 2])
mc = np.mean(rng.exponential(size=count) > barrier)
mc_error = np.sqrt(mc * (1 - mc) / count)
assert abs(mc - exact_mid) < 4 * mc_error

# --- Neglected effects for the example's own numbers ---
a_natural = decay / (4 * np.pi * width_hz)
stark_nm = stark_nm_at_1e17 * electron_cm3 / 1e17
a_stark = 0.5 * stark_nm / width_nm
a_total = a_natural + a_stark
flow_q = flow_speed / speed
assert abs(midplane_flow(tau0, 1e-3) / exact_mid - 1) < 1e-3
flow_ratio = midplane_flow(tau0, flow_q) / exact_mid
sphere_ratio = sphere_centre(tau0 / 2) / exact_mid
double_tau = np.exp(brentq(lambda z: voigt_ratio(np.exp(z), a_total) - 2,
                           np.log(5), np.log(1e6)))

euv_nm, euv_temp, euv_decay = 13.5, 30.0, 1e12
euv_speed = thermal_speed(euv_temp)
euv_a = euv_decay * euv_nm * 1e-9 / (4 * np.pi * euv_speed)

print("LAW: tau0, P_mid, leading/P_mid, refined/P_mid, P_mean, law/P_mean")
for s in (1e1, 1e2, 1e3, 1e4, 1e6):
    pm, pa = midplane(s), source_average(s, uniform)
    print(f"  {s:.0e} {pm:.4e} {leading(s)/pm:.4f} {refined(s)/pm:.4f}"
          f" {pa:.4e} {mean_law(s)/pa:.4f}")
print(f"gamma + 1/2 = {SHIFT:.4f}; variance of ln s = {VARIANCE:.4f}")
print(f"next coefficient: found {correction:.4f}, "
      f"limit {3*VARIANCE/8:.4f}")
print(f"power of log: midplane {power_mid:.4f}, mean {power_mean:.4f}")
print(f"parabolic source at tau0=1e12: P/law = {parabola/parabola_law:.5f}")
print(f"wing law at t=1e8, a=0.01: P/law = {wing/wing_law:.5f}")
print("EXAMPLE: Sn+ cloud, rough inputs")
print(f"wavelength = {wavelength_nm:.0f} nm; ion temperature = "
      f"{temp_ev:.0f} eV")
print(f"thickness = {length_mm:.0f} mm; lower-level density = "
      f"{density_cm3:.1e} cm^-3")
print(f"line A = {rate_a:.1e} s^-1; total decay = {decay:.1e} s^-1; "
      f"g_u/g_l = {weight_ratio:.0f}")
print(f"thermal speed = {speed:.1f} m/s")
print(f"Doppler 1/e half width = {width_nm:.3e} nm = {width_hz:.3e} Hz")
print(f"centre cross-section = {sigma0*1e4:.3e} cm^2")
print(f"tau0 = {tau0:.3f}; depth to face = {tau0/2:.3f}")
print(f"P_mid exact = {exact_mid:.5f}")
print(f"P_mid leading = {leading(tau0):.5f}; refined = {refined(tau0):.5f}")
print(f"P_mid Monte Carlo = {mc:.5f} +- {mc_error:.5f}")
print(f"P_mean exact = {exact_mean:.5f}; law = {mean_law(tau0):.5f}")
print(f"P_mean/P_mid = {exact_mean/exact_mid:.3f}")
print("NEGLECTED EFFECTS: ratio to static Doppler P_mid")
print(f"electron density = {electron_cm3:.1e} cm^-3; Stark full width = "
      f"{stark_nm:.1e} nm")
print(f"(rough Stark input: {stark_nm_at_1e17} nm at 1e17 cm^-3)")
print(f"a natural = {a_natural:.5f}; a Stark = {a_stark:.5f}; "
      f"sum = {a_total:.5f}")
print(f"natural wings only: {voigt_ratio(tau0, a_natural):.3f}")
print(f"natural + Stark wings: {voigt_ratio(tau0, a_total):.3f}")
for s in (1e2, 1e3, 1e4):
    print(f"  same a, tau0={s:.0e}: {voigt_ratio(s, a_total):.3f}")
print(f"wings double P_mid at tau0 = {double_tau:.1f}")
print(f"flow {flow_speed:.0f} m/s at face (q={flow_q:.3f}): "
      f"{flow_ratio:.3f}")
print(f"centre of sphere, same depth to surface: {sphere_ratio:.3f}")
print(f"stimulated emission, largest opacity cut = {boltzmann:.4f}")
print(f"EUV LINE: {euv_nm} nm, {euv_temp:.0f} eV, "
      f"decay {euv_decay:.0e} s^-1 (rough)")
print(f"thermal speed = {euv_speed:.1f} m/s; Doppler half width = "
      f"{euv_nm*euv_speed/const.c:.3e} nm")
print(f"natural a = {euv_a:.4f}")
for s in (tau0, 100.0):
    print(f"  P_mid ratio Voigt/Doppler at tau0={s:.1f}: "
          f"{voigt_ratio(s, euv_a):.3f}")
print("checks complete")
```

It prints:

```
LAW: tau0, P_mid, leading/P_mid, refined/P_mid, P_mean, law/P_mean
  1e+01 3.8782e-02 1.1467 0.8875 1.0165e-01 1.0204
  1e+02 2.5941e-03 1.0996 0.9737 1.3356e-02 1.0070
  1e+03 2.1153e-04 1.0699 0.9877 1.5887e-03 1.0035
  1e+04 1.8346e-05 1.0538 0.9928 1.8057e-04 1.0021
  1e+06 1.5022e-07 1.0368 0.9967 2.1750e-06 1.0010
gamma + 1/2 = 1.0772; variance of ln s = 1.8949
next coefficient: found 0.7022, limit 0.7106
power of log: midplane -0.5003, mean 0.5007
parabolic source at tau0=1e12: P/law = 1.00161
wing law at t=1e8, a=0.01: P/law = 0.99996
EXAMPLE: Sn+ cloud, rough inputs
wavelength = 180 nm; ion temperature = 2 eV
thickness = 15 mm; lower-level density = 4.0e+13 cm^-3
line A = 5.0e+08 s^-1; total decay = 1.0e+09 s^-1; g_u/g_l = 1
thermal speed = 1803.1 m/s
Doppler 1/e half width = 1.083e-03 nm = 1.002e+10 Hz
centre cross-section = 3.630e-13 cm^2
tau0 = 21.782; depth to face = 10.891
P_mid exact = 0.01477
P_mid leading = 0.01676; refined = 0.01391
P_mid Monte Carlo = 0.01470 +- 0.00009
P_mean exact = 0.05213; law = 0.05282
P_mean/P_mid = 3.530
NEGLECTED EFFECTS: ratio to static Doppler P_mid
electron density = 1.0e+14 cm^-3; Stark full width = 1.0e-05 nm
(rough Stark input: 0.01 nm at 1e17 cm^-3)
a natural = 0.00794; a Stark = 0.00462; sum = 0.01256
natural wings only: 1.179
natural + Stark wings: 1.279
  same a, tau0=1e+02: 2.232
  same a, tau0=1e+03: 10.224
  same a, tau0=1e+04: 42.951
wings double P_mid at tau0 = 80.3
flow 500 m/s at face (q=0.277): 1.037
centre of sphere, same depth to surface: 2.186
stimulated emission, largest opacity cut = 0.0319
EUV LINE: 13.5 nm, 30 eV, decay 1e+12 s^-1 (rough)
thermal speed = 6983.3 m/s; Doppler half width = 3.145e-04 nm
natural a = 0.1538
  P_mid ratio Voigt/Doppler at tau0=21.8: 3.628
  P_mid ratio Voigt/Doppler at tau0=100.0: 10.009
checks complete
```
